Question: Surface hopping beside a metal. What is the smallest model that can be solved by hand?

I am modelling a defect in a gate oxide that exchanges one electron with a nearby metal gate. The oxide around the defect has a classical coordinate x. The potential is U0(x) when the defect is empty and U1(x) when it is filled, and h(x) = U1(x) − U0(x) is measured from the Fermi level of the metal. I let the charge hop in with rate (Γ/ħ) f(h(x)) and out with rate (Γ/ħ) [1 − f(h(x))], where f is the Fermi function.

Two things should follow. The stationary state should be a Boltzmann state with mean-force potential U0 − kT ln(1 + exp(−h/kT)). For slow hopping, the thermal average of (Γ/ħ) f(h) over the empty parabola should be the Marcus–Hush–Chidsey rate. Is there a model small enough to show both in closed form, and how does it compare with the general case?

Answer

Four states are enough: two charge states times two positions of the oxide coordinate. The metal remains a continuum, but it enters through Γ and f alone.

1. Premises

The defect has one spinless level, with n = 0 for empty (oxidised) and n = 1 for filled (reduced). It couples with matrix element V to metal states of density ρ, both taken as independent of energy, and Γ = 2π|V|²ρ. At fixed x, the golden rule for an electron entering the level gives

(2π/ħ) ∫ dε ρ |V|² f(ε) δ(ε − h) = (Γ/ħ) f(h).

Replacing f by 1 − f gives the rate out. Treating the level as sharp requires Γ ≪ kT. Treating the coordinate as classical requires ħω ≪ kT for an oscillator of frequency ω, or ħγ ≪ kT for the jumps of rate γ used below. I write g = Γ/ħ.

The general model has two parabolas with reorganisation energy λ:

U0(x) = λx²
U1(x) = λ(1 − x)² + Δ
h(x) = Δ + λ(1 − 2x)

Here Δ is the energy of the relaxed filled state minus that of the relaxed empty state, with the electron taken from the Fermi level. Negative Δ favours the filled state.

The small model keeps two points of these curves, the minima x = 0 and x = 1. Its four energies E(n,x) are

E(0,0) = 0
E(0,1) = λ
E(1,0) = λ + Δ
E(1,1) = Δ

In either charge state the two positions differ in energy by λ. Let the coordinate jump uphill with rate γq and downhill with rate γp, where

q = 1/(1 + exp(λ/kT)), p = 1 − q.

Since q/p = exp(−λ/kT), these jumps obey detailed balance at temperature T. Within one charge state they restore the thermal weights p and q with relaxation rate γp + γq = γ.

2. The stationary state

Try P(n,x) = C exp(−E(n,x)/kT). The coordinate jumps balance in pairs by the choice of p and q. For the charge hops at fixed x, the flow in minus the flow out is

gC exp(−U0/kT) [f(h) − (1 − f(h)) exp(−h/kT)] = 0,

because f/(1 − f) = exp(−h/kT). Every pair of opposite flows cancels, so the Boltzmann state is stationary for any positive g and γ. All four states are connected by jumps, so a finite master equation of this kind has no other stationary state.

Adding the two charge states at fixed x gives

P(x) = C exp(−U0/kT) [1 + exp(−h/kT)] = C exp(−F(x)/kT),
F(x) = U0(x) − kT ln(1 + exp(−h(x)/kT)).

This is the mean-force potential of the question.

For numbers, take T = 300 K, so kT = 25.9 meV, with an assumed λ = 0.2 eV and, for this section, an assumed Δ = −50 meV. Then F(1) − F(0) = −49.9 meV. The total probability of the filled state is 1/(1 + exp(Δ/kT)) = 0.874.

3. The slow-hopping rate

If the coordinate equilibrates between hops, an empty defect sits at x = 0 with probability p and at x = 1 with probability q. The thermal average of the rate in is

k_in = g [p f(λ + Δ) + q f(Δ − λ)].

The corresponding average over the filled state is

k_out = g [p (1 − f(Δ − λ)) + q (1 − f(Δ + λ))].

Their ratio is k_in/k_out = exp(−Δ/kT).

At Δ = 0 we have f(λ) = q and f(−λ) = p, so

k_in = k_out = 2gpq = g / [2 cosh²(λ/2kT)].

A charge imbalance should then decay with rate k_in + k_out = 4gpq. The four-state model lets us check this without assuming equilibrium between hops.

4. Solving the dynamics at Δ = 0

Define two differences:

a = P(0,0) − P(1,1)
b = P(0,1) − P(1,0)

The probability N of the filled state is N = (1 − a − b)/2. The master equation gives

da/dt = −(γ + g) q a + (γ − g) p b
db/dt = (γ − g) q a − (γ + g) p b

Inserting exp(−rt) and using p + q = 1 gives

r² − (γ + g) r + 4γg pq = 0.

The smaller root is

r = 8γg pq / [γ + g + √((γ + g)² − 16γg pq)].

For g/γ → 0 this becomes r → 4gpq, which is the sum of the two thermally averaged rates. That is the slow-hopping statement, derived here from the complete master equation.

For γ/g → 0 the root becomes r → 4γpq, and Γ has dropped out. The charge now equilibrates at each x before the coordinate moves. At x = 0 the defect is empty with probability p and filled with probability q, so the mean jump rate to x = 1 is p·γq + q·γp = 2γpq. The reverse rate is the same. This is motion on the mean-force potential, which at Δ = 0 has F(0) = F(1).

With an assumed Γ = 0.01 meV, g = 1.52 × 10¹⁰ s⁻¹ and 4gpq = 2.65 × 10⁷ s⁻¹. Three assumed ratios g/γ give:

g/γ = 0.01: r = 2.63 × 10⁷ s⁻¹, r/(4gpq) = 0.990
g/γ = 1: r = 1.33 × 10⁷ s⁻¹, r/(4gpq) = 0.500
g/γ = 100: r = 2.63 × 10⁵ s⁻¹, r/(4gpq) = 0.00990

The premises can be checked with the same numbers: Γ/kT = 3.87 × 10⁻⁴, and the largest ħγ/kT, which belongs to the first line, is 0.0387. All three lines use the same hopping rates. What changes is whether the coordinate can re-equilibrate between hops, so a small Γ/kT does not by itself put the system in the slow-hopping limit.

5. The general statement

Now let x be continuous, with momentum, friction and thermal noise at temperature T. Write L0 and L1 for the classical motion in the two charge states:

∂P0/∂t = L0 P0 − g f(h) P0 + g [1 − f(h)] P1
∂P1/∂t = L1 P1 + g f(h) P0 − g [1 − f(h)] P1

Let H0 and H1 be the classical energies, with the same kinetic term. L0 leaves exp(−H0/kT) unchanged and L1 leaves exp(−H1/kT) unchanged. The hopping terms cancel at each x as in section 2. Integrating over momentum and adding the charge states gives the same F(x), now for every x.

For the slow-hopping rate, suppose that motion on the empty parabola restores the thermal distribution much faster than charge hops. In that distribution x is Gaussian with mean 0 and variance kT/(2λ). The gap h = Δ + λ(1 − 2x) is therefore Gaussian with mean λ + Δ and variance 4λ²·kT/(2λ) = 2λkT. Hence

k_in = (Γ/ħ) ∫ dε f(ε) exp[−(λ + Δ − ε)²/(4λkT)] / √(4πλkT).

The Marcus–Hush–Chidsey rate starts from the metal instead. An electron at energy ε enters the level with the Marcus rate

(2π/ħ) |V|² exp[−(λ + Δ − ε)²/(4λkT)] / √(4πλkT).

Multiplying by ρ f(ε), integrating over ε and inserting Γ = 2π|V|²ρ gives the same integral. Averaging over positions of the oxide and summing over metal electrons are two readings of one expression, with ε = h(x) as the link.

The four-state model has the same structure. Its gap distribution is p δ(ε − λ − Δ) + q δ(ε − Δ + λ) in place of the Gaussian. Integrating f(ε) over it returns k_in of section 3.

6. Comparing the two rates

The continuous rate has simple closed forms at Δ = −λ and Δ = +λ.

At Δ = −λ the Gaussian is centred at ε = 0. Because f(ε) + f(−ε) = 1, the average of f is 1/2, and k_in = g/2.

At Δ = +λ, use the reflection x → 1 − x, which gives k_out(Δ) = k_in(−Δ), together with k_in(Δ) = exp(−Δ/kT) k_out(Δ). The result is k_in = (g/2) exp(−λ/kT).

The four-state model obeys the same two relations. Its rates at Δ = −λ and Δ = +λ are the continuous ones multiplied by a common factor, 1 + q tanh(λ/kT).

With the assumed λ, the values of k_in/g are:

Δ = −λ: four states 0.5002, continuous 0.5000
Δ = 0: four states 8.726 × 10⁻⁴, continuous 0.03706
Δ = +λ: four states 2.184 × 10⁻⁴, continuous 2.183 × 10⁻⁴

At Δ = 0 the continuous rate is larger by a factor of 42.5. The reason lies in where the parabolas cross. Setting h(x) = 0 gives x = (λ + Δ)/(2λ). For Δ = −λ and Δ = +λ the crossing is at x = 0 and x = 1, which the four-state model contains. For Δ = 0 it is at x = 1/2, which the model leaves out.

The algebra shows the same thing. At Δ = 0, completing the square turns the continuous rate into

k_in = g exp(−λ/4kT) ∫ dε exp[−ε²/(4λkT)] / [2 cosh(ε/2kT) √(4πλkT)].

The prefactor contains λ/4, the height of the crossing point above the minimum of U0. In the four-state model 2gpq = 2gp² exp(−λ/kT), which contains the full λ: the coordinate must reach x = 1 before the charge enters, or the charge must enter at x = 0 from a metal state at energy λ.

So the small model reproduces the Boltzmann state, the mean-force formula at its two positions, and the slow-hopping rate as a thermal average of (Γ/ħ) f(h). Replacing its two-valued gap distribution by the Gaussian of the empty parabola turns that average into the Marcus–Hush–Chidsey rate.